# The Polaron Radius in GaAs and the Continuum Approximation: a program that tests the result

```python
# Result under test: a slow electron of band mass m, weakly coupled to LO phonons
# of energy E_LO, carries a polarization cloud of decay length
#     r_p = sqrt(hbar^2 / (2 m E_LO)),
# about 4 nm in GaAs, which is long compared with the lattice constant a.
# Symbols: alpha = Froehlich coupling constant, kappa = 1/eps_inf - 1/eps_static,
# q = phonon wave number, b = spacing of a simple cubic test lattice.
# Working units: eV and nm. Material inputs are rough typical values for GaAs.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import i0e

mass_ratio = 0.067
E_LO = 0.036
a = 0.565
eps_inf, eps_static = 10.9, 12.9
gap = 1.42

h2_2m = sc.hbar**2 / (2 * mass_ratio * sc.m_e) / sc.e * 1e18   # eV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9              # eV nm
kappa = 1 / eps_inf - 1 / eps_static
r_p = np.sqrt(h2_2m / E_LO)
alpha = coulomb * kappa / (2 * r_p * E_LO)

# --- Cloud from diagonalization in the space of zero or one phonon ---
# The coupling is reduced so that multiphonon and higher-order terms are small.
reduction = 0.01
n_q = 1200
theta = (np.arange(n_q) + 0.5) * np.pi / (2 * n_q)
q = 0.3 * np.tan(theta)
dq = 0.3 / np.cos(theta)**2 * np.pi / (2 * n_q)
g = np.sqrt(0.5 * E_LO * 4 * np.pi * coulomb * kappa * reduction
            * dq / (2 * np.pi**2))
H = np.diag(np.concatenate(([0.0], E_LO + h2_2m * q**2)))
H[0, 1:] = g
H[1:, 0] = g
energy, vector = eigh(H, subset_by_index=[0, 0])
c0, c = vector[0, 0], vector[1:, 0]
form_factor = -E_LO * c / (c0 * g)
q_half = np.interp(0.5, form_factor[::-1], q[::-1])
r_diag = 1 / q_half
assert abs(r_diag / r_p - 1) < 2e-3
shift_ratio = energy[0] / (-alpha * reduction * E_LO)
assert abs(shift_ratio - 1) < 2e-3


def lattice_potential(r):
    """Lattice potential energy of a test electron at distance r."""
    return -coulomb * kappa * (1 - np.exp(-r / r_p)) / r


for r in (1.0, 4.0, 12.0):
    W_diag = 2 * np.sum(c0 * c * g * np.sinc(q * r / np.pi))
    # tolerance covers the finite q grid and the small remaining coupling
    assert abs(W_diag / (reduction * lattice_potential(r)) - 1) < 5e-3


# --- Cloud charge inside a sphere, against Fourier quadrature ---
def charge_share(r):
    return 1 - (1 + r / r_p) * np.exp(-r / r_p)


def charge_share_fourier(r):
    def f(k):
        return 1 / (1 + (k * r_p)**2)
    near = quad(lambda k: f(k) * (np.sin(k * r) / k - r * np.cos(k * r)),
                1e-10, 1.0, limit=200)[0]
    far_sin = quad(lambda k: f(k) / k, 1.0, np.inf, weight='sin', wvar=r)[0]
    far_cos = quad(f, 1.0, np.inf, weight='cos', wvar=r)[0]
    return 2 / np.pi * (near + far_sin - r * far_cos)


for r in (a, r_p, 3 * r_p):
    assert abs(charge_share_fourier(r) - charge_share(r)) < 1e-5
r_half_charge = brentq(lambda r: charge_share(r) - 0.5, 0.1 * r_p, 10 * r_p)

# --- Mass correction alpha/6 from the second-order energy at small momentum ---
t = (np.arange(400) + 0.5) * np.pi / 800
mu = -1 + (np.arange(400) + 0.5) / 200
p = np.tan(t)[:, None]
momentum = 0.05                                  # in units of 1/r_p
second_order = np.mean((1 + p**2) / (1 + p**2 - 2 * p * momentum * mu[None, :]))
curvature = (second_order - 1) / momentum**2
assert abs(curvature - 1 / 6) < 1e-3


# --- Lattice model: energy shift divided by its continuum value ---
def lattice_ratio(x):
    """x = b / r_p; integral over Bessel functions, variable u = sqrt(time)."""
    def f(u):
        return 2 * u * (-np.expm1(-(x * u)**2)) * i0e(2 * u * u)**3
    cut = 5 / x
    return 4 * np.pi / x * (quad(f, 0, cut, limit=300)[0]
                            + quad(f, cut, np.inf, limit=300)[0])


def zone_mean(n, x):
    k = (np.arange(n) + 0.5) * np.pi / n
    s = 2 - 2 * np.cos(k)
    K = s[:, None, None] + s[None, :, None] + s[None, None, :]
    return np.mean(1 / (K * (K + x * x)))


# the integrable singularity at K = 0 leaves an error 1/n, removed by extrapolation
for x in (1.0, 5.0):
    zone_ratio = 4 * np.pi * x * (2 * zone_mean(100, x) - zone_mean(50, x))
    assert abs(zone_ratio / lattice_ratio(x) - 1) < 3e-3
cell_volume = a**3 / 4
b = cell_volume**(1 / 3)
ratio_gaas = lattice_ratio(b / r_p)
ratio_equal = lattice_ratio(1.0)
ratio_coarse = lattice_ratio(5.0)
assert abs(ratio_gaas - 1) < 0.03
assert abs(ratio_coarse - 1) > 0.3
cells = 4 * np.pi / 3 * r_p**3 / cell_volume

# --- Nonparabolic band: crossover length 1/q, where the recoil energy is E_LO ---
# In this band the crossover length differs from the decay length of the cloud.
r_kane = np.sqrt(h2_2m / (E_LO * (1 + E_LO / gap)))
off_diagonal = np.sqrt(h2_2m * gap) / r_kane
two_band = np.linalg.eigvalsh([[0, off_diagonal], [off_diagonal, -gap]])
assert abs(two_band[-1] / E_LO - 1) < 1e-9

# --- Temperature: phonon occupation and mean kinetic energy ---
k_B = sc.k / sc.e
thermal = {}
for T in (77, 300):
    kT = k_B * T
    occupation = 1 / np.expm1(E_LO / kT)
    levels = np.arange(200)
    weights = np.exp(-levels * E_LO / kT)
    assert abs(np.sum(levels * weights) / np.sum(weights) - occupation) < 1e-10
    top = quad(lambda y: y**1.5 * np.exp(-y), 0, np.inf)[0]
    bottom = quad(lambda y: y**0.5 * np.exp(-y), 0, np.inf)[0]
    assert abs(top / bottom - 1.5) < 1e-6
    thermal[T] = (occupation, 1.5 * kT)

# --- Doping: Fermi energy and Thomas-Fermi length of a cold electron gas ---
density_cm3 = 1e18
density = density_cm3 * 1e-21                    # nm^-3
E_F = h2_2m * (3 * np.pi**2 * density)**(2 / 3)
screening = np.sqrt(eps_static * E_F / (6 * np.pi * coulomb * density))
box = 400.0
n1 = np.arange(-25, 26)
n_squared = (n1[:, None, None]**2 + n1[None, :, None]**2 + n1[None, None, :]**2)
box_energy = h2_2m * (2 * np.pi / box)**2 * n_squared


def counted_density(E):
    return 2 * np.count_nonzero(box_energy <= E) / box**3


# tolerances cover the discreteness of states in the finite box
assert abs(counted_density(E_F) / density - 1) < 0.02
dn_dE = (counted_density(1.1 * E_F) - counted_density(0.9 * E_F)) / (0.2 * E_F)
screening_counted = np.sqrt(eps_static / (4 * np.pi * coulomb * dn_dE))
assert abs(screening_counted / screening - 1) < 0.03

field_limit = E_LO / r_p * 10                    # V/nm to MV/cm

print("GaAs inputs (rough typical values)")
print(f"band mass = {mass_ratio:.3f} m0")
print(f"LO phonon energy = {1e3 * E_LO:.1f} meV")
print(f"lattice constant a = {a:.3f} nm")
print(f"high-frequency permittivity = {eps_inf:.1f}")
print(f"static permittivity = {eps_static:.1f}")
print(f"band gap = {gap:.2f} eV")
print("Radius and cloud")
print(f"hbar^2/(2m) = {h2_2m:.4f} eV nm^2")
print(f"r_p squared = {r_p**2:.2f} nm^2")
print(f"polaron radius r_p = {r_p:.3f} nm")
print(f"polaron radius r_p = {10 * r_p:.1f} angstrom")
print(f"radius with the sqrt(hbar/(m omega)) convention = {np.sqrt(2)*r_p:.2f} nm")
print(f"wave number 1/r_p = {1 / r_p:.4f} nm^-1")
print(f"radius from diagonalization = {r_diag:.3f} nm")
print(f"energy shift, diagonalization/formula = {shift_ratio:.5f}")
print(f"cloud charge within r_p = {100 * charge_share(r_p):.1f} %")
print(f"radius holding half the cloud charge = {r_half_charge:.2f} nm")
print("Coupling")
print(f"1/eps_inf - 1/eps_static = {kappa:.5f}")
print(f"e^2/(4 pi eps0) = {coulomb:.4f} eV nm")
print(f"coupling constant alpha = {alpha:.4f}")
print(f"polaron energy shift = {-1e3 * alpha * E_LO:.2f} meV")
print(f"mass increase alpha/6 = {100 * alpha / 6:.2f} %")
print("Continuum approximation")
print(f"r_p/a = {r_p / a:.2f}")
print(f"primitive cell volume = {cell_volume:.4f} nm^3")
print(f"primitive cells in sphere of radius r_p = {cells:.0f}")
print(f"cloud charge within a = {100 * charge_share(a):.2f} %")
print(f"test lattice spacing b for GaAs = {b:.3f} nm")
print(f"b/r_p for GaAs = {b / r_p:.4f}")
print(f"lattice/continuum shift, GaAs = {ratio_gaas:.4f}")
print(f"lattice/continuum shift, b = r_p = {ratio_equal:.4f}")
print(f"lattice/continuum shift, b = 5 r_p = {ratio_coarse:.4f}")
print("Neglected effects")
print(f"recoil crossover length, nonparabolic band = {r_kane:.3f} nm")
print(f"crossover length change from nonparabolicity = {100 * (r_kane / r_p - 1):.2f} %")
for T, (occupation, kinetic) in thermal.items():
    print(f"phonon occupation at {T} K = {occupation:.4f}")
    print(f"mean thermal kinetic energy at {T} K = {1e3 * kinetic:.1f} meV")
print(f"electron density for screening estimate = {density_cm3:.1e} cm^-3")
print(f"cold-gas Fermi energy at that density = {1e3 * E_F:.1f} meV")
print(f"Thomas-Fermi length at that density = {screening:.2f} nm")
print(f"field with e F r_p = phonon energy = {field_limit:.4f} MV/cm")
print("tests ok")
```

It prints:

```
GaAs inputs (rough typical values)
band mass = 0.067 m0
LO phonon energy = 36.0 meV
lattice constant a = 0.565 nm
high-frequency permittivity = 10.9
static permittivity = 12.9
band gap = 1.42 eV
Radius and cloud
hbar^2/(2m) = 0.5687 eV nm^2
r_p squared = 15.80 nm^2
polaron radius r_p = 3.974 nm
polaron radius r_p = 39.7 angstrom
radius with the sqrt(hbar/(m omega)) convention = 5.62 nm
wave number 1/r_p = 0.2516 nm^-1
radius from diagonalization = 3.976 nm
energy shift, diagonalization/formula = 0.99964
cloud charge within r_p = 26.4 %
radius holding half the cloud charge = 6.67 nm
Coupling
1/eps_inf - 1/eps_static = 0.01422
e^2/(4 pi eps0) = 1.4400 eV nm
coupling constant alpha = 0.0716
polaron energy shift = -2.58 meV
mass increase alpha/6 = 1.19 %
Continuum approximation
r_p/a = 7.03
primitive cell volume = 0.0451 nm^3
primitive cells in sphere of radius r_p = 5832
cloud charge within a = 0.92 %
test lattice spacing b for GaAs = 0.356 nm
b/r_p for GaAs = 0.0896
lattice/continuum shift, GaAs = 1.0127
lattice/continuum shift, b = r_p = 1.0330
lattice/continuum shift, b = 5 r_p = 0.5536
Neglected effects
recoil crossover length, nonparabolic band = 3.925 nm
crossover length change from nonparabolicity = -1.24 %
phonon occupation at 77 K = 0.0044
mean thermal kinetic energy at 77 K = 10.0 meV
phonon occupation at 300 K = 0.3306
mean thermal kinetic energy at 300 K = 38.8 meV
electron density for screening estimate = 1.0e+18 cm^-3
cold-gas Fermi energy at that density = 54.4 meV
Thomas-Fermi length at that density = 5.09 nm
field with e F r_p = phonon energy = 0.0906 MV/cm
tests ok
```
